# Shielded-gate and oxide-bypassed drift region: solution key

## Question

The n-type drift region of a trench FET is a mesa of width $w$ between two vertical field plates tied to the source. Oxide separates each plate from the mesa.

(a) Reduce the two-dimensional Poisson equation to an equation for the potential on the mesa axis.
(b) Solve it for uniform doping and uniform oxide thickness, and find the doping that gives the lowest peak field.
(c) Find the doping profile or oxide profile that makes the axial field uniform.
(d) Test the results of (c) against the full two-dimensional problem.
(e) Treat an oxide with steps in its thickness.
(f) Evaluate the design for a drain voltage of 150 V.

## Premises and conventions

1. The coordinate $x$ runs across the mesa, with $x=0$ on its axis and walls at $x=\pm w/2$. The coordinate $y$ runs along the mesa, from the body junction at $y=0$ to the drain end at $y=L$. Nothing varies in the third direction.
2. The plates and the body are at zero potential. Built-in potentials and work-function differences are set to zero. The axis potential at the drain end is $V>0$.
3. The mesa is fully depleted, so its charge density is $qN(y)$, with $N$ the donor density. The oxide and its interfaces carry no charge.
4. The potential across the mesa is a parabola in $x$, symmetric about the axis.
5. The field in the oxide is directed along $x$, and the potential there falls linearly over the local thickness $t(y)$, measured along $x$.

The permittivities of semiconductor and oxide are $\varepsilon_s$ and $\varepsilon_{ox}$. The symbol $E(y)$ denotes the slope $d\psi/dy$ of the axis potential $\psi(y)$. The $y$ component of the electric field vector on the axis is $-E$, so a positive $E$ is a field that points from drain to body. Primes denote derivatives with respect to $y$.

Premises 4 and 5 are used in (a), (b), (c) and (e). Part (d) replaces them by direct solutions.

## (a) Equation for the axis potential

By premise 4 the potential in the mesa is

$$\phi(x,y)=\psi(y)-b(y)\,x^2 .$$

The wall potential is therefore

$$\psi_w=\psi-\frac{b\,w^2}{4}. \tag{1}$$

At the wall $x=w/2$ the slope is $\partial\phi/\partial x=-bw$, so the outward field in the semiconductor is $bw$. By premise 5 the outward field in the oxide is $\psi_w/t$, because the plate is at zero potential. The interface carries no charge, so the normal displacement is continuous:

$$\varepsilon_s\,b\,w=\varepsilon_{ox}\frac{\psi_w}{t}
\quad\Longrightarrow\quad
\psi_w=b\,w\,\frac{\varepsilon_s t}{\varepsilon_{ox}} . \tag{2}$$

Inserting (2) in (1) gives

$$\psi=b\left(w\frac{\varepsilon_s t}{\varepsilon_{ox}}+\frac{w^2}{4}\right)=2b\lambda^2,
\qquad
\boxed{\lambda^2=\frac{w}{2}\left(\frac{\varepsilon_s t}{\varepsilon_{ox}}+\frac{w}{4}\right)} \tag{3}$$

The Poisson equation in the mesa is

$$\frac{\partial^2\phi}{\partial x^2}+\frac{\partial^2\phi}{\partial y^2}=-\frac{qN}{\varepsilon_s}.$$

On the axis the first term is $-2b=-\psi/\lambda^2$ by (3), and the second is $\psi''$. Hence

$$\boxed{\psi''-\frac{\psi}{\lambda^2}=-\frac{qN}{\varepsilon_s}} \tag{4}$$

Equation (4) was obtained at each $y$ separately, so $N$ and $t$, and with them $\lambda$, may depend on $y$. It is useful to define the local plateau potential

$$P(y)=\frac{qN(y)\lambda^2(y)}{\varepsilon_s}, \tag{5}$$

which turns (4) into $\psi''=(\psi-P)/\lambda^2$. The axis potential curves upward where it exceeds $P$ and downward where it lies below $P$.

The boundary values $\psi(0)=0$ and $\psi(L)=V$ determine one solution. If there were two, their difference $\delta$ would obey $\delta''=\delta/\lambda^2$ and vanish at both ends. Multiplying by $\delta$ and integrating by parts would give

$$-\int_0^L\delta'^2\,dy=\int_0^L\frac{\delta^2}{\lambda^2}\,dy .$$

The left side is not positive and the right side is not negative, so both vanish and $\delta=0$.

## (b) Uniform doping and uniform oxide

With constant $N$ and $t$, both $P$ and $\lambda$ are constant. The function $\psi-P$ obeys $(\psi-P)''=(\psi-P)/\lambda^2$, so it is a combination of $\sinh(y/\lambda)$ and $\sinh[(L-y)/\lambda]$. Its end values are $-P$ and $V-P$, which fixes the coefficients:

$$\psi=P-P\,\frac{\sinh[(L-y)/\lambda]}{\sinh(L/\lambda)}+(V-P)\frac{\sinh(y/\lambda)}{\sinh(L/\lambda)} . \tag{6}$$

Differentiation gives

$$E(y)=\frac{P\cosh[(L-y)/\lambda]+(V-P)\cosh(y/\lambda)}{\lambda\sinh(L/\lambda)} . \tag{7}$$

Take $0<P<V$. Both terms in (7) are then positive, so $E>0$. Differentiating (7) twice gives $E''=E/\lambda^2>0$, so $E$ is convex. Moreover,

$$E'(0)=-\frac{P}{\lambda^2}<0,\qquad E'(L)=\frac{V-P}{\lambda^2}>0 .$$

The field thus falls from a peak at the body junction to one minimum and rises to a second peak at the drain end.

**Best doping.** From (7) the two peaks are

$$E(0)=\frac{P\cosh(L/\lambda)+V-P}{\lambda\sinh(L/\lambda)},\qquad
E(L)=\frac{P+(V-P)\cosh(L/\lambda)}{\lambda\sinh(L/\lambda)} .$$

Since $(\cosh u-1)/\sinh u=\tanh(u/2)$, their difference is

$$E(0)-E(L)=\frac{2P-V}{\lambda}\tanh\frac{L}{2\lambda}. \tag{8}$$

At fixed $V$, $L$ and $\lambda$, the first peak rises with $P$ and the second falls with $P$. The larger of the two is therefore smallest when they are equal, which by (8) requires $P=V/2$:

$$N=\frac{\varepsilon_s V}{2q\lambda^2}. \tag{9}$$

For this doping the sum formula for hyperbolic cosines reduces (7) to

$$\boxed{E(y)=\frac{V}{2\lambda}\,\frac{\cosh[(y-L/2)/\lambda]}{\sinh[L/(2\lambda)]}} \tag{10}$$

The peak and the minimum are

$$E_{pk}=\frac{V}{2\lambda}\coth\frac{L}{2\lambda},\qquad
E_{min}=\frac{V}{2\lambda\sinh[L/(2\lambda)]} . \tag{11}$$

If a criterion limits the axial field to $E_m$, then (11) limits the voltage to $2\lambda E_m\tanh[L/(2\lambda)]$. Because $\tanh z<z$ for $z>0$, this is less than $E_mL$, the voltage that a uniform field $E_m$ would support over the same length. Because $\tanh z<1$, it is also less than $2\lambda E_m$, however long the drift region is.

## (c) Condition for a uniform axial field

Require $\psi=E_uy$ with constant $E_u=V/L$. Then $\psi''=0$, and (4) becomes

$$\boxed{\frac{qN(y)\,\lambda^2(y)}{\varepsilon_s}=E_u\,y} \tag{12}$$

Conversely, if (12) holds, $E_uy$ satisfies (4) and both boundary values. By the uniqueness shown in (a) it is then the solution. The condition states that the plateau potential $P(y)$ must follow the desired potential at every depth.

**Uniform oxide.** With constant $\lambda$, (12) requires doping proportional to distance:

$$N(y)=\frac{\varepsilon_sE_u}{q\lambda^2}\,y . \tag{13}$$

The mean of this profile over the length $L$ is $\varepsilon_sV/(2q\lambda^2)$, which equals the uniform doping (9). At equal $\lambda$, $L$ and $V$, the same total number of donors thus gives either the two-peak field or the uniform field, depending on how the donors are distributed.

**Uniform doping.** With constant $N$, (12) requires $\lambda^2=\varepsilon_sE_uy/(qN)$. Inserting (3) and solving for the thickness gives

$$t(y)=\frac{\varepsilon_{ox}}{\varepsilon_s}\left(\frac{2\varepsilon_sE_u\,y}{qNw}-\frac{w}{4}\right). \tag{14}$$

The thickness is linear in $y$ with a negative offset. It reaches zero at

$$y_0=\frac{qNw^2}{8\varepsilon_sE_u}, \tag{15}$$

so (14) can be used for $y>y_0$.

**Completing the profile near the body.** Choose a smallest oxide thickness $t_m>0$, with $\lambda_m$ its value from (3). Profile (14) reaches $t_m$ at $y_m=qN\lambda_m^2/(\varepsilon_sE_u)$. For $0\le y\le y_m$ keep $t=t_m$ and grade the doping as $Ny/y_m$. Then

$$\frac{q}{\varepsilon_s}\,\frac{Ny}{y_m}\,\lambda_m^2=E_uy ,$$

so (12) holds in this part too. With (14) and uniform $N$ beyond $y_m$, the axial field of equation (4) is uniform over the whole length.

## (d) Test in two dimensions

Premises 4 and 5 are now dropped. For each profile of (c) a potential is written down and tested in the full equations. The potential on the end planes is taken to be that of the stated solution. By symmetry the side $x>0$ suffices.

**Linear doping, uniform oxide.** Try

$$\phi_s=E_uy\left(1-\frac{x^2}{2\lambda^2}\right),\qquad
\phi_{ox}=E_uy\left(1-\frac{w^2}{8\lambda^2}\right)\left(1-\frac{x-w/2}{t}\right).$$

- In the mesa, $\partial^2\phi_s/\partial y^2=0$ and $\partial^2\phi_s/\partial x^2=-E_uy/\lambda^2$. By (13) this equals $-qN(y)/\varepsilon_s$, so the Poisson equation holds.
- In the oxide, $\phi_{ox}$ is linear in $x$ and linear in $y$, so both second derivatives vanish and the Laplace equation holds.
- The potentials agree at $x=w/2$, and $\phi_{ox}=0$ at the plate.
- Equation (3) gives $1-w^2/(8\lambda^2)=w\varepsilon_st/(2\varepsilon_{ox}\lambda^2)$. The outward displacement at the wall is therefore $\varepsilon_swE_uy/(2\lambda^2)$ on both sides.

**Uniform doping, linear oxide thickness.** For $y>y_0$ try

$$\phi_s=E_uy-\frac{qN}{2\varepsilon_s}x^2,\qquad
\phi_{ox}=E_uy-\frac{qNw^2}{8\varepsilon_s}-\frac{qNw}{2\varepsilon_{ox}}\left(x-\frac w2\right).$$

- In the mesa the sum of second derivatives is $-qN/\varepsilon_s$. In the oxide it is zero.
- At the wall the potentials agree, and the outward displacement is $qNw/2$ on both sides.
- Setting $\phi_{ox}=0$ gives $x-w/2=t(y)$ with $t(y)$ from (14). The zero equipotential is a straight inclined line, and the plate surface lies on it.

Both profiles therefore satisfy the full two-dimensional equations with the stated end-plane potentials. In the second solution the field has, at the wall, a transverse component $qNw/(2\varepsilon_s)$ besides the axial component $E_u$. Its magnitude there is

$$E_{wall}=\sqrt{E_u^2+\left(\frac{qNw}{2\varepsilon_s}\right)^2}. \tag{16}$$

## (e) Stepped oxide

Let the doping be uniform and divide the length into three steps of length $h=L/3$, each with constant oxide thickness. Following (12), set each plateau potential to the desired potential at the centre of its step:

$$P_1=\frac V6,\quad P_2=\frac V2,\quad P_3=\frac{5V}{6},\qquad
\lambda_k^2=\frac{\varepsilon_sP_k}{qN}. \tag{17}$$

The thickness $t_k$ then equals profile (14) at the centre of step $k$.

Let $v_0=0$, $v_1$, $v_2$, $v_3=V$ be the axis potentials at the step boundaries. The argument that led to (6) gives, in step $k$ with $s$ the distance from its start,

$$\psi=P_k+\frac{(v_{k-1}-P_k)\sinh[(h-s)/\lambda_k]+(v_k-P_k)\sinh(s/\lambda_k)}{\sinh(h/\lambda_k)} . \tag{18}$$

Define

$$A_k=\frac{\coth(h/\lambda_k)}{\lambda_k},\qquad B_k=\frac{1}{\lambda_k\sinh(h/\lambda_k)} .$$

The slopes of (18) at the start and at the end of the step are

$$E_k^{start}=(v_k-P_k)B_k-(v_{k-1}-P_k)A_k,\qquad
E_k^{end}=(v_k-P_k)A_k-(v_{k-1}-P_k)B_k . \tag{19}$$

By (4), $\psi''$ stays finite at a thickness step, so integrating it over a vanishing interval shows that $\psi'$ is continuous there. Setting $E_1^{end}=E_2^{start}$ and $E_2^{end}=E_3^{start}$ gives

$$(A_1+A_2)v_1-B_2v_2=c_1,\qquad -B_2v_1+(A_2+A_3)v_2=c_2,$$

$$c_1=P_1(A_1-B_1)+P_2(A_2-B_2),\qquad
c_2=P_2(A_2-B_2)+P_3(A_3-B_3)+VB_3 .$$

With $D=(A_1+A_2)(A_2+A_3)-B_2^2$ the solution is

$$v_1=\frac{(A_2+A_3)c_1+B_2c_2}{D},\qquad
v_2=\frac{(A_1+A_2)c_2+B_2c_1}{D}. \tag{20}$$

Within a step $E''=E/\lambda_k^2$, so $E$ is a combination of the same two hyperbolic sines, weighted by its end values. If both end values are positive, $E$ is positive and convex in the step. The largest field is then found at a step boundary or at an end of the drift region.

## (f) Numerical illustration

The drain voltage is 150 V. The model device has an assumed drift length of 7500 nm, an assumed mesa width of 1000 nm and an assumed doping of 3 × 10¹⁶ cm⁻³. The assumed relative permittivities are 11.7 for the semiconductor and 3.9 for the oxide.

**Uniform-field target.** The field is $E_u=V/L=$ 2.00 × 10⁵ V/cm. Equation (14) gives a thickness that starts from zero at $y_0=$ 290 nm and reaches 2070 nm at the drain end. The wall field (16) of this linear profile is 3.06 × 10⁵ V/cm.

**Uniform oxide for comparison.** At the same doping, condition (9) requires $\lambda=$ 1270 nm, hence an oxide thickness of 994 nm. Equation (11) gives

- a peak field of 5.93 × 10⁵ V/cm at both ends,
- a minimum field of 6.20 × 10⁴ V/cm at the centre.

Linear doping with this same uniform oxide would restore the uniform field. By (13) it would rise from zero to 6.00 × 10¹⁶ cm⁻³ at the drain end.

**Three-step oxide.** Equations (17) and (3) give the following design.

| Step | $P_k$ (V) | $\lambda_k$ (nm) | $t_k$ (nm) |
|---|---|---|---|
| 1, next to the body | 25.0 | 734 | 276 |
| 2 | 75.0 | 1270 | 994 |
| 3, next to the drain | 125 | 1640 | 1710 |

Equations (20) and (19) then give the potentials and fields on the axis.

| Position $y$ | Potential (V) | Field $E$ (V/cm) |
|---|---|---|
| $0$ | 0 | 3.59 × 10⁵ |
| $L/3$ | 45.0 | 2.96 × 10⁵ |
| $2L/3$ | 97.7 | 2.53 × 10⁵ |
| $L$ | 150 | 2.44 × 10⁵ |

All four fields are positive, so the largest axial field is the largest entry of the table, the one at the body junction. The potentials satisfy $P_1<v_1<P_2<v_2<P_3$. The slope $E'=(\psi-P_k)/\lambda_k^2$ therefore changes from positive to negative at each thickness step, and each step boundary carries a local field peak.

**Result.** In this model the three-step oxide lowers the peak axial field from 5.93 × 10⁵ V/cm to 3.59 × 10⁵ V/cm at the same voltage, length and doping. The linear oxide profile, completed near the body as in (c), gives 2.00 × 10⁵ V/cm along the whole axis.